# The Jahn-Teller selection rule for $O_h$, $T_d$ and linear molecules: test program

```python
# Jahn-Teller theorem for O_h and T_d; linear molecules and Kramers doublets as exceptions.
# Under test: a level carrying irrep Gamma, with time reversal Theta = U K, Theta^2 = eps,
# couples linearly only to vibrations in the square with character
# (chi(g)^2 + eps*chi(g^2))/2 (symmetric for eps=+1, antisymmetric for eps=-1).
# Independent road: explicit action of the group on time-even Hermitian matrices, explicit
# 3N displacement matrices, and diagonalization of an angular overlap model (one d electron):
# es, ep = sigma, pi parameters (eV) scaling as (R0/R)^n, zeta = spin-orbit constant (eV),
# K = force constant (eV/A^2), Q = normalised Cartesian displacement (A).
import itertools
import numpy as np
from scipy.spatial.transform import Rotation
from scipy.linalg import orth
from scipy.optimize import minimize_scalar
from scipy import constants as C

I2 = np.eye(2)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
isy = (1j*sig[1]).real
def sym(i, j):
    t = np.zeros((3, 3)); t[i, j] = t[j, i] = 2**-0.5; return t
# d orbitals as orthonormal symmetric traceless tensors: z2, x2-y2, xy, xz, yz
dT = np.array([np.diag([-1, -1, 2])/6**0.5, np.diag([1, -1, 0])/2**0.5, sym(0, 1), sym(0, 2), sym(1, 2)])
tr = lambda A: np.einsum('...ii->...', A)
dag = lambda A: np.swapaxes(A.conj(), -1, -2)
kron_g = lambda A, B: np.array([np.kron(x, y) for x, y in zip(A, B)])
fmt = lambda dec: '+'.join((str(k) if k > 1 else '') + s for s, k in dec.items()) or '0'
ints = lambda v: ' '.join(str(int(x)) for x in np.rint(np.real(v)))

def decompose(chi, chars):
    dec, back = {}, 0*chi
    for s, c in chars.items():
        m = np.mean(c.conj()*chi)
        assert abs(m - round(m.real)) < 1e-8
        if round(m.real):
            dec[s] = int(round(m.real)); back = back + dec[s]*c
    assert np.allclose(back, chi, atol=1e-8)
    return dec

def build(kind):
    R, u = [], []
    for p in itertools.permutations(range(3)):
        for s in itertools.product((1, -1), repeat=3):
            if kind == 'Td' and np.prod(s) < 0:
                continue
            M = np.zeros((3, 3)); M[range(3), p] = s
            x, y, z, w = Rotation.from_matrix(round(np.linalg.det(M))*M).as_quat()
            q = w*I2 - 1j*(x*sig[0] + y*sig[1] + z*sig[2])
            R += [M, M]; u += [q, -q]
    R, u = np.array(R), np.array(u)
    det = np.linalg.det(R)[:, None, None]; sgn = np.linalg.det(abs(R))[:, None, None]
    drep = np.einsum('iab,gbc,jcd,gad->gij', dT, R, dT, R, optimize=True)
    E = drep[:, :2, :2]
    base = {'A1': 1 + 0*det, 'A2': sgn, 'E': E, 'T1': det*R, 'T2': sgn*det*R,
            'E1/2': u, 'E5/2': sgn*u, 'G3/2': kron_g(E, u)}
    irr = base if kind == 'Td' else {**{s+'g': D for s, D in base.items()},
                                     **{s+'u': det*D for s, D in base.items()}}
    N = len(R)
    key = lambda A, B: np.rint(100*np.hstack([A.reshape(-1, 9), B.real.reshape(-1, 4), B.imag.reshape(-1, 4)])).astype(int)
    look = {tuple(k): i for i, k in enumerate(key(R, u))}
    table = np.array([look[tuple(k)] for k in key(R[:, None]@R[None], u[:, None]@u[None])]).reshape(N, N)
    for D in irr.values():
        assert np.allclose(D[:, None]@D[None], D[table])
    chars = {s: tr(D) for s, D in irr.items()}
    X = np.array(list(chars.values()))
    assert np.allclose(X.conj()@X.T/N, np.eye(len(X)))
    sd2 = sum(D.shape[1]**2 for D in irr.values())
    assert sd2 == N
    print(f"{kind} double group: order {N}, irreps {len(irr)}, sum d^2 = {sd2}")
    return dict(R=R, u=u, drep=drep, irr=irr, chars=chars)

def even_odd(D, U):
    """characters of W -> D W D^+ on time-even and time-odd Hermitian matrices"""
    d = len(U)
    assert np.allclose(U@D.conj()@dag(U), D)
    H = []
    for i in range(d):
        for j in range(d):
            h = np.zeros((d, d), complex)
            if i == j: h[i, i] = 1
            elif i < j: h[i, j] = h[j, i] = 2**-0.5
            else: h[i, j] = 1j*2**-0.5; h[j, i] = -1j*2**-0.5
            H.append(h)
    H = np.array(H)
    T = np.einsum('aij,bji->ab', H, U@H.conj()@dag(U)).real
    A = np.einsum('aij,gbji->gab', H, D[:, None]@H[None]@dag(D)[:, None]).real
    ev, od = tr((np.eye(d*d) + T)/2@A), tr((np.eye(d*d) - T)/2@A)
    eps = (U@U.conj())[0, 0].real
    assert np.allclose(ev, (tr(D)**2 + eps*tr(D@D))/2)
    assert np.allclose(od, (tr(D)**2 - eps*tr(D@D))/2)
    assert abs(np.mean(tr(D@D)) - eps) < 1e-10          # Frobenius-Schur indicator
    return ev, od, eps

def vibrations(R, pos):
    n = len(pos); M = np.zeros((len(R), 3*n, 3*n))
    for g, Rg in enumerate(R):
        dist = np.linalg.norm((pos@Rg.T)[:, None] - pos[None], axis=2)
        assert dist.min(1).max() < 1e-8
        for ia, ib in enumerate(dist.argmin(1)):
            M[g, 3*ib:3*ib+3, 3*ia:3*ia+3] = Rg
    rigid = [np.tile(e, n) for e in np.eye(3)] + [np.cross(e, pos).ravel() for e in np.eye(3)]
    B = orth(np.array(rigid).T, rcond=1e-8)
    P = np.eye(3*n) - B@B.T
    return M, P, np.einsum('ij,gji->g', P, M)

G = {k: build(k) for k in ('Oh', 'Td')}
reps = [np.eye(3), np.roll(np.eye(3), 1, 0), np.diag([-1, -1, 1]),
        np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]), np.array([[0, 1, 0], [1, 0, 0], [0, 0, -1]])]
find = lambda g, M: int(np.argmin(abs(g['R'] - M).sum((1, 2))))
cls = {'Oh': [find(G['Oh'], M) for M in reps] + [find(G['Oh'], -M) for M in reps],
       'Td': [find(G['Td'], s*M) for s, M in zip((1, 1, 1, -1, -1), reps)]}
full = {'A1': 1, 'E': 1, 'T2': 1}
want = {'A1': ({'A1': 1}, {}), 'A2': ({'A1': 1}, {}), 'E': ({'A1': 1, 'E': 1}, {'A2': 1}),
        'T1': (full, {'T1': 1}), 'T2': (full, {'T1': 1}), 'E1/2': ({'A1': 1}, {'T1': 1}),
        'E5/2': ({'A1': 1}, {'T1': 1}), 'G3/2': (full, {'A2': 1, 'T1': 2, 'T2': 1})}
print("classes E 8C3 3C2 6C4 6C2': chi(g)^2 | chi(g^2) | time-even square")
rows, tdrow = [], []
for k, g in G.items():
    g['even'] = {}
    for s, D in g['irr'].items():
        d = D.shape[1]
        ev, od, eps = even_odd(D, np.kron(np.eye(d//2), isy) if '/' in s else np.eye(d))
        de, do = decompose(ev, g['chars']), decompose(od, g['chars'])
        sf = 'g' if k == 'Oh' else ''
        we, wo = want[s[:-1] if k == 'Oh' else s]
        assert de == {x+sf: m for x, m in we.items()} and do == {x+sf: m for x, m in wo.items()}
        g['even'][s] = de
        if k == 'Oh' and s[-1] == 'g' and d > 1:
            c = cls[k][:5]
            print(f"{s}: {ints(tr(D)[c]**2)} | {ints(tr(D@D)[c])} | {ints(ev[c])}")
            rows.append(f"{s}: indicator {np.mean(tr(D@D)).real:+.0f}, even {fmt(de)}, odd {fmt(do)}")
        if k == 'Td' and d > 1:
            tdrow.append(f"{s}:{fmt(de)}")
print('\n'.join(rows)); print("Td even:", ' '.join(tdrow))

R0, n, es, ep, zeta, K = 2.0, 5, 0.8, 0.2, 0.05, 15.0
orbit = lambda g, x: np.unique(np.round(g['R']@np.array(x, float), 8) + 0.0, axis=0)
mol = {'Oh': np.vstack([np.zeros(3), R0*orbit(G['Oh'], (0, 0, 1))]),
       'Td': np.vstack([np.zeros(3), R0/3**0.5*orbit(G['Td'], (1, 1, 1))])}
wantv = {'Oh': {'A1g': 1, 'Eg': 1, 'T2g': 1, 'T1u': 2, 'T2u': 1}, 'Td': {'A1': 1, 'E': 1, 'T2': 2}}
head = {'Oh': "XY6 (E C3 C2 C4 C2' i S6 sh S4 sd)", 'Td': "XY4 (E C3 C2 S4 sd)"}
for k, g in G.items():
    g['M'], g['P'], chi = vibrations(g['R'], mol[k])
    g['vib'] = decompose(chi, g['chars'])
    assert g['vib'] == wantv[k]
    print(f"chi_vib {head[k]}: {ints(chi[cls[k]])}"); print("  vibrations:", fmt(g['vib']))
seeds = {'Oh': [(0, 0, 1), (1, 1, 1), (1, 1, 0), (1, .3, 0), (1, 1, .3), (1, .3, .7)],
         'Td': [(1, 1, 1), (0, 0, 1), (1, 1, .3), (1, .3, .7)]}
for k, g in G.items():
    out, sf = [], ('g' if k == 'Oh' else '')
    for x in seeds[k]:
        pos = orbit(g, x); M, P, chi = vibrations(g['R'], pos)
        dec = decompose(chi, g['chars'])
        S = np.array([(pos@t).ravel() for t in dT]).T
        B = orth(S, rcond=1e-8)
        assert B.shape[1] == 5 and np.allclose(P@S, S)
        assert decompose(tr(B.T@M@B), g['chars']) == {'E'+sf: 1, 'T2'+sf: 1}
        assert dec['E'+sf] >= 1 and dec['T2'+sf] >= 1
        out.append(f"{len(pos)}:{dec['E'+sf]},{dec['T2'+sf]}")
    print(f"{k} orbits, atoms:n(e{sf}),n(t2{sf}):", ' '.join(out))

# linear molecules: double group of C_inf,v on an exact angular grid
phi = 2*np.pi*np.arange(48)/24
lch = {'Sigma+': np.ones(96), 'Sigma-': np.repeat([1., -1.], 48)}
lch.update({f'(m={m})': np.concatenate([2*np.cos(m*phi), 0*phi]) for m in range(1, 11)})
Rz = Rotation.from_rotvec(np.outer(phi, [0, 0, 1])).as_matrix()
lin = np.array([[0, 0, 0], [0, 0, R0], [0, 0, -R0]])
vl = decompose(vibrations(np.concatenate([Rz, Rz@np.diag([1, -1, 1])]), lin)[2], lch)
assert vl == {'Sigma+': 2, '(m=1)': 1}
print("linear triatomic vibrations:", fmt(vl))
for m in (1, 2, 3, 0.5, 1.5, 2.5):
    Cm = np.array([np.diag([np.exp(-1j*m*f), np.exp(1j*m*f)]) for f in phi])
    U = sig[0].real if m == int(m) else isy
    ev, od, eps = even_odd(np.concatenate([Cm, Cm@U.T]), U)
    de, do = decompose(ev, lch), decompose(od, lch); two = f'(m={int(2*m)})'
    assert (de, do) == (({'Sigma+': 1, two: 1}, {'Sigma-': 1}) if eps > 0 else ({'Sigma+': 1}, {'Sigma-': 1, two: 1}))
    assert '(m=1)' not in de
    print(f"linear level +-{m}: even {fmt(de)}, odd {fmt(do)}")

# angular overlap model
def aom(pos, s_, p_):
    V = np.zeros((5, 5)); m = len(pos) - 1
    for r, es_, ep_ in zip(pos[1:] - pos[0], np.broadcast_to(s_, m), np.broadcast_to(p_, m)):
        d = np.linalg.norm(r); Tn = dT@(r/d); s = Tn@(r/d)
        V += (R0/d)**n*(1.5*es_*np.outer(s, s) + 2*ep_*(Tn@Tn.T - np.outer(s, s)))
    return V
def grad(pos, s_, p_, h=1e-4):
    return np.array([(aom(pos + h*e.reshape(-1, 3), s_, p_) - aom(pos - h*e.reshape(-1, 3), s_, p_))/(2*h)
                     for e in np.eye(pos.size)])
lvec = [-1j*np.cross(np.eye(3), e) for e in np.eye(3)]
L = np.array([[[np.trace(x@(l@y - y@l)) for y in dT] for x in dT] for l in lvec])
if not np.allclose(L[0]@L[1] - L[1]@L[0], 1j*L[2]):
    L = -L
assert np.allclose(L[0]@L[1] - L[1]@L[0], 1j*L[2]) and np.allclose((L@L).sum(0), 6*np.eye(5))
LS = sum(np.kron(L[i], sig[i]/2) for i in range(3))
mag = [np.kron(L[i], I2) + np.kron(np.eye(5), sig[i]) for i in range(3)]     # L + 2S
ham = lambda V, spin: np.kron(V, I2) + zeta*LS if spin else V
print(f"model: R0 = {R0} A, n = {n}, es = {es} eV, ep = {ep} eV")
print(f"model: zeta = {zeta} eV, K = {K} eV/A^2, Delta = {3*es - 4*ep:.3f} eV")
for k, g in G.items():
    g['grad'] = grad(mol[k], es, ep)
    for spin in (False, True):
        w, v = np.linalg.eigh(ham(aom(mol[k], es, ep), spin))
        rep = kron_g(g['drep'], g['u']) if spin else g['drep']
        dV = np.array([np.kron(x, I2) for x in g['grad']]) if spin else g['grad']
        for idx in np.split(np.arange(len(w)), np.where(np.diff(w) > 1e-6)[0] + 1):
            c = v[:, idx]; dec = decompose(tr(dag(c)@rep@c), g['chars'])
            assert list(dec.values()) == [1]
            name, act = list(dec)[0], []
            for s in g['vib']:
                ch = g['chars'][s].real
                B = orth(ch.max()*np.einsum('g,gij->ij', ch, g['M'])/len(ch)@g['P'], rcond=1e-8)
                W = np.einsum('ka,kij->aij', B, dag(c)@dV@c); size = np.linalg.norm(W)
                if s in g['even'][name]:
                    assert size > 1e-3; act.append(s.lower())
                else:
                    assert size < 1e-6
                if not s.startswith('A1'):
                    assert abs(tr(W)).max() < 1e-6
            print(f"{k} {name}: E = {w[idx[0]]:.5f} eV, coupled to {' '.join(act)}")

def mode(pos, t):
    u = pos@t; return u/np.linalg.norm(u)
def slopes(pos, u, spin, h=1e-6):
    e = lambda q: np.linalg.eigvalsh(ham(aom(pos + q*u, es, ep), spin))
    return (e(h) - e(0))/h
oc, te = mol['Oh'], mol['Td']
F, a, b, Delta = 3**0.5/2*n*es/R0, n*ep/(3**0.5*R0), 2*ep/R0, 3*es - 4*ep
s1, s2 = slopes(oc, mode(oc, dT[0]), False), slopes(oc, mode(oc, dT[2]), False)
assert np.allclose(s1, [-a, -a, 2*a, -F, F], atol=1e-4) and np.allclose(s2, [-b, 0, b, 0, 0], atol=1e-4)
print(f"Eg x eg: F = {F:.4f} eV/A, diagonalized slopes {s1[3]:.4f} {s1[4]:.4f} eV/A")
Wt, We = (np.einsum('k,kij->ij', mode(oc, t).ravel(), G['Oh']['grad'])[:2, :2] for t in dT[:2])
for ang in (0, 0.4, 1.3, np.pi, 4.0):
    r = minimize_scalar(lambda q: np.linalg.eigvalsh(q*(np.cos(ang)*Wt + np.sin(ang)*We))[0] + K*q*q/2,
                        bounds=(0, 1), method='bounded', options={'xatol': 1e-10})
    assert abs(r.x - F/K) < 1e-6 and abs(r.fun + F*F/(2*K)) < 1e-6
cm = C.e/(C.h*C.c*100)
print(f"rho0 = {r.x:.4f} A, E_JT = {-r.fun:.4f} eV = {-r.fun*cm:.0f} cm^-1, gap = {2*F*r.x:.4f} eV")
dr = np.linalg.norm(oc + r.x*mode(oc, dT[0]), axis=1)[1:] - R0
print(f"bond changes at Q_theta = rho0: axial {dr.max():+.4f} A, equatorial {dr.min():+.4f} A")
print(f"T2g x eg: a = {a:.4f} eV/A, slopes {s1[0]:.4f} {s1[1]:.4f} {s1[2]:.4f} eV/A")
print(f"T2g x t2g: b = {b:.4f} eV/A, slopes {s2[0]:.4f} {abs(s2[1]):.4f} {s2[2]:.4f} eV/A")
th = 0.5*np.arctan(6**0.5*zeta/(Delta + zeta/2))
lo, hi = a*np.cos(th)**2 + F*np.sin(th)**2, F*np.cos(th)**2 + a*np.sin(th)**2
s3 = slopes(oc, mode(oc, dT[0]), True)
assert np.allclose(s3, [-lo, -lo, lo, lo, 0, 0, -hi, -hi, hi, hi], atol=1e-4)
H0 = ham(aom(oc, es, ep), True); w0, v0 = np.linalg.eigh(H0)
assert abs(w0[4] - 4*ep - zeta) < 1e-10 and abs(w0[0] - (4*ep - zeta/2 - 1.5**0.5*zeta*np.tan(th))) < 1e-10
print(f"mixing theta = {th:.5f} rad, sin^2 = {np.sin(th)**2:.6f}")
print(f"Q_theta slopes: G lower +-{s3[3]:.4f}, E5/2 {abs(s3[4]):.4f}, G upper +-{s3[9]:.4f} eV/A")
FT = 4*2**0.5*ep/(3*R0); s4 = slopes(te, -mode(te, dT[0]), False)
assert np.allclose(s4[:2], [-FT, FT], atol=1e-4)
W0 = np.einsum('k,kij->ij', mode(te, dT[0]).ravel(), grad(te, es, 0.0))[:2, :2]
assert abs(W0).max() < 1e-6
print(f"Td E x e: F_T = {FT:.4f} eV/A, slopes {s4[0]:.4f} {s4[1]:.4f} eV/A")
print(f"Td E x e with ep = 0: max |W| = {abs(W0).max():.6f} eV/A")

# symmetry of B_ij = <Theta psi_i|V|psi_j>, and Kramers degeneracy under any distortion
rng = np.random.default_rng(1)
Vr = np.einsum('k,kij->ij', rng.normal(size=oc.size), G['Oh']['grad'])
c = v0[:, :4]; Tc = np.kron(np.eye(5), isy)@c.conj()
Be, Bo = dag(Tc)@np.kron(Vr, I2)@c, dag(Tc)@mag[2]@c
assert np.allclose(Be, -Be.T) and np.allclose(Bo, Bo.T) and min(abs(Be).max(), abs(Bo).max()) > 1e-2
c = np.eye(5)[:, 2:]@np.linalg.qr(rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3)))[0]
Be, Bo = c.T@Vr@c, c.T@L[2]@c
assert np.allclose(Be, Be.T) and np.allclose(Bo, -Bo.T) and min(abs(Be).max(), abs(Bo).max()) > 1e-2
Vd = aom(oc + 0.2*rng.normal(size=oc.shape), es, ep); wd = np.linalg.eigvalsh(ham(Vd, True))
pair, gap = abs(wd[1::2] - wd[::2]).max(), np.diff(wd[::2]).min()
assert pair < 1e-12 and gap > 1e-3 and np.diff(np.linalg.eigvalsh(Vd)).min() > 1e-3
print(f"random 0.2 A distortion: pair splitting {pair:.10f} eV, least gap {gap:.4f} eV")
muB = C.physical_constants['Bohr magneton in eV/T'][0]
wz = np.linalg.eigvalsh(H0 + muB*mag[0]); gf = (wz[5] - wz[4])/muB
assert abs(gf - 2) < 1e-4
print(f"E5/2 in 1 T: splitting {1e3*(wz[5] - wz[4]):.4f} meV, |g| = {gf:.4f}")

# linear Y-X-Z with unequal ligands, so parity plays no part
sl, pl = np.array([0.8, 0.5]), np.array([0.2, 0.1])
bent = lambda y: aom(np.array([[0, 0, 0], [0, 0, R0], [R0*np.sin(y), 0, -R0*np.cos(y)]]), sl, pl)
gp = grad(lin, sl, pl)[[0, 1, 3, 4, 6, 7]]
assert abs(gp[:, 1:3, 1:3]).max() < 1e-6 and abs(gp[:, 3:, 3:]).max() < 1e-6 and abs(gp[:, 0, 3:]).max() > 0.1
e0, e1, e2 = (np.linalg.eigvalsh(bent(y)) for y in (0, 0.02, 0.04))
xp = np.log2((e2[3] - e2[2])/(e1[3] - e1[2])); xd = np.log2((e2[1] - e2[0])/(e1[1] - e1[0]))
cp = 3*np.prod(sl - pl)/(sl - pl).sum()
# tolerances cover the next order, relative size gamma^2
assert abs(xp - 2) < 0.03 and abs(xd - 4) < 0.03 and abs((e1[3] - e1[2])/0.02**2/cp - 1) < 5e-3
print(f"linear: es {sl}, ep {pl} eV; delta {abs(e0[0]):.3f}, pi {e0[2]:.3f}, sigma {e0[4]:.3f} eV")
print(f"pi split/gamma^2 = {(e1[3]-e1[2])/0.02**2:.4f} (formula {cp:.4f}) eV/rad^2, exponent {xp:.3f}")
print(f"delta split/gamma^4 = {(e1[1]-e1[0])/0.02**4:.4f} eV/rad^4, exponent {xd:.3f}")
c = np.linalg.eigh(ham(bent(0), True))[1][:, 8:]
wb = max(abs(dag(c)@np.kron(x, I2)@c).max() for x in gp); gx = np.ptp(np.linalg.eigvalsh(dag(c)@mag[0]@c))
wl = np.linalg.eigvalsh(ham(bent(0.3), True))
assert wb < 1e-6 and gx > 1 and abs(wl[1::2] - wl[::2]).max() < 1e-12
print(f"top Omega = 1/2 doublet: bend max |W| = {wb:.6f} eV/A, transverse g = {gx:.4f}")
print("all good")
```

Running it gives:

```
Oh double group: order 96, irreps 16, sum d^2 = 96
Td double group: order 48, irreps 8, sum d^2 = 48
classes E 8C3 3C2 6C4 6C2': chi(g)^2 | chi(g^2) | time-even square
Eg: 4 1 4 0 0 | 2 -1 2 2 2 | 3 0 3 1 1
T1g: 9 0 1 1 1 | 3 0 3 -1 3 | 6 0 2 0 2
T2g: 9 0 1 1 1 | 3 0 3 -1 3 | 6 0 2 0 2
E1/2g: 4 1 0 2 0 | 2 -1 -2 0 -2 | 1 1 1 1 1
E5/2g: 4 1 0 2 0 | 2 -1 -2 0 -2 | 1 1 1 1 1
G3/2g: 16 1 0 0 0 | 4 1 -4 0 -4 | 6 0 2 0 2
Eg: indicator +1, even A1g+Eg, odd A2g
T1g: indicator +1, even A1g+Eg+T2g, odd T1g
T2g: indicator +1, even A1g+Eg+T2g, odd T1g
E1/2g: indicator -1, even A1g, odd T1g
E5/2g: indicator -1, even A1g, odd T1g
G3/2g: indicator -1, even A1g+Eg+T2g, odd A2g+2T1g+T2g
Td even: E:A1+E T1:A1+E+T2 T2:A1+E+T2 E1/2:A1 E5/2:A1 G3/2:A1+E+T2
chi_vib XY6 (E C3 C2 C4 C2' i S6 sh S4 sd): 15 0 -1 1 1 -3 0 5 -1 3
  vibrations: A1g+Eg+T2g+2T1u+T2u
chi_vib XY4 (E C3 C2 S4 sd): 9 0 1 -1 3
  vibrations: A1+E+2T2
Oh orbits, atoms:n(eg),n(t2g): 6:1,1 8:1,2 12:2,2 24:4,4 24:3,5 48:6,9
Td orbits, atoms:n(e),n(t2): 4:1,1 6:1,2 12:3,4 24:6,8
linear triatomic vibrations: 2Sigma++(m=1)
linear level +-1: even Sigma++(m=2), odd Sigma-
linear level +-2: even Sigma++(m=4), odd Sigma-
linear level +-3: even Sigma++(m=6), odd Sigma-
linear level +-0.5: even Sigma+, odd Sigma-+(m=1)
linear level +-1.5: even Sigma+, odd Sigma-+(m=3)
linear level +-2.5: even Sigma+, odd Sigma-+(m=5)
model: R0 = 2.0 A, n = 5, es = 0.8 eV, ep = 0.2 eV
model: zeta = 0.05 eV, K = 15.0 eV/A^2, Delta = 1.600 eV
Oh T2g: E = 0.80000 eV, coupled to a1g eg t2g
Oh Eg: E = 2.40000 eV, coupled to a1g eg
Oh G3/2g: E = 0.77270 eV, coupled to a1g eg t2g
Oh E5/2g: E = 0.85000 eV, coupled to a1g
Oh G3/2g: E = 2.40230 eV, coupled to a1g eg t2g
Td E: E = 0.53333 eV, coupled to a1 e
Td T2: E = 1.24444 eV, coupled to a1 e t2
Td G3/2: E = 0.52791 eV, coupled to a1 e t2
Td G3/2: E = 1.22487 eV, coupled to a1 e t2
Td E5/2: E = 1.29444 eV, coupled to a1
Eg x eg: F = 1.7321 eV/A, diagonalized slopes -1.7320 1.7321 eV/A
rho0 = 0.1155 A, E_JT = 0.1000 eV = 807 cm^-1, gap = 0.4000 eV
bond changes at Q_theta = rho0: axial +0.0667 A, equatorial -0.0333 A
T2g x eg: a = 0.2887 eV/A, slopes -0.2887 -0.2887 0.5774 eV/A
T2g x t2g: b = 0.2000 eV/A, slopes -0.2000 0.0000 0.2000 eV/A
mixing theta = 0.03761 rad, sin^2 = 0.001414
Q_theta slopes: G lower +-0.2907, E5/2 0.0000, G upper +-1.7300 eV/A
Td E x e: F_T = 0.1886 eV/A, slopes -0.1886 0.1886 eV/A
Td E x e with ep = 0: max |W| = 0.000000 eV/A
random 0.2 A distortion: pair splitting 0.0000000000 eV, least gap 0.1424 eV
E5/2 in 1 T: splitting 0.1158 meV, |g| = 2.0000
linear: es [0.8 0.5], ep [0.2 0.1] eV; delta 0.000, pi 0.300, sigma 1.300 eV
pi split/gamma^2 = 0.7199 (formula 0.7200) eV/rad^2, exponent 1.999
delta split/gamma^4 = 0.0410 eV/rad^4, exponent 3.999
top Omega = 1/2 doublet: bend max |W| = 0.000000 eV/A, transverse g = 2.2836
all good
```
